# Closest approach of 500 eV argon to a stationary copper atom: a numerical check

```python
"""Head-on closest approach r0 of 500 eV Ar to a free Cu atom initially at rest.
Result under test: V(r0) = E_c = E0*M2/(M1+M2), with the ZBL universal potential
V(r) = Z1*Z2*e2*phi(r/a)/r, phi(x) = sum c_i*exp(-b_i*x).
Equivalent form: phi(x) = eps*x, x = r/a, eps = a*E_c/(Z1*Z2*e2).
Z: atomic numbers, M: masses (u), a: screening length, e2: Coulomb constant.
Index 1 is Ar, index 2 is Cu. Energies in eV, lengths in angstrom; the time unit
is angstrom*sqrt(u/eV), so force/mass is acceleration without further factors.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

Z1, Z2 = 18, 29
M1, M2 = 39.948, 63.546
E0 = 500.0
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
hartree = sc.physical_constants["Hartree energy in eV"][0]
e2 = bohr * hartree
mu = M1 * M2 / (M1 + M2)
E_c = E0 * M2 / (M1 + M2)
speed = np.sqrt(2 * E0 / M1)

a_zbl = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
a_firsov = 0.8854 * bohr / (Z1**0.5 + Z2**0.5) ** (2 / 3)
# each model: amplitudes c_i, decay constants b_i, screening length
ZBL = (np.array([0.1818, 0.5099, 0.2802, 0.02817]),
       np.array([3.2, 0.9423, 0.4029, 0.2016]), a_zbl)
MOLIERE = (np.array([0.35, 0.55, 0.10]), np.array([0.3, 1.2, 6.0]), a_firsov)
KRC = (np.array([0.190945, 0.473674, 0.335381]),
       np.array([0.278544, 0.637174, 1.919249]), a_firsov)


def screening(x, model=ZBL):
    """Return phi and its derivative at reduced distance x."""
    c, b, _ = model
    terms = c * np.exp(-b * x)
    return terms.sum(), -(b * terms).sum()


def potential(r, model=ZBL):
    """Return V and dV/dr."""
    a = model[2]
    phi, dphi = screening(r / a, model)
    return Z1 * Z2 * e2 * phi / r, Z1 * Z2 * e2 * (dphi / (a * r) - phi / r**2)


def turning_point(energy, model=ZBL):
    """Bracketed root of V(r) = energy."""
    return brentq(lambda r: potential(r, model)[0] - energy, 0.01, 8.0, xtol=1e-13)


# Newton iteration for G(x) = ln(phi/(eps*x)), started left of the root
eps = a_zbl * E_c / (Z1 * Z2 * e2)
x = 1.0
newton_rows = []
for _ in range(8):
    phi, dphi = screening(x)
    G, steepness = np.log(phi / (eps * x)), -dphi / phi + 1 / x
    newton_rows.append((x, phi, G, steepness))
    x += G / steepness
x_root = x
r0 = x_root * a_zbl
phi_root, dphi_root = screening(x_root)
s = 1 - x_root * dphi_root / phi_root

# rough inputs for the surrounding copper crystal
neighbour_distance = 2.6
debye_temperature = 340.0
omega_debye = sc.k * debye_temperature / sc.hbar
spring = M2 * sc.atomic_mass * 0.6 * omega_debye**2 / sc.e * 1e-20
# frozen neighbours: number, distance from the axis, depth below the surface
neighbours = [(6, neighbour_distance, 0.0),
              (3, neighbour_distance / np.sqrt(3), neighbour_distance * np.sqrt(2 / 3))]


def trajectory(start=12.0, target_mass=M2, target_velocity=0.0, solid=False):
    """Integrate both atoms; return state at least separation and final state."""
    def motion(t, y):
        x1, x2, v1, v2 = y
        repulsion = -potential(x2 - x1)[1]
        force1, force2 = -repulsion, repulsion
        if solid:
            force2 -= spring * x2
            for number, lateral, depth in neighbours:
                ahead = depth - x1
                distance = np.hypot(lateral, ahead)
                force1 += number * potential(distance)[1] * ahead / distance
        return [v1, v2, force1 / M1, force2 / target_mass]

    def closest(t, y):
        return y[3] - y[2]
    closest.terminal = solid
    run = solve_ivp(motion, (0, 6.0), [-start, 0.0, speed, target_velocity],
                    method="DOP853", rtol=1e-11, atol=1e-11, events=closest)
    return run.y_events[0][0], run.y[:, -1]


# the root against the independently integrated two-atom motion
apex, final = trajectory()
r_traj = apex[1] - apex[0]
assert abs(r_traj - r0) < 1e-7
assert abs(turning_point(E_c) - r0) < 1e-10
kinetic_apex = 0.5 * M1 * apex[2] ** 2 + 0.5 * M2 * apex[3] ** 2
assert abs(kinetic_apex - E0 * M1 / (M1 + M2)) < 1e-4
assert abs(apex[3] - M1 * speed / (M1 + M2)) < 1e-6
recoil = 0.5 * M2 * final[3] ** 2
assert abs(recoil - 4 * M1 * M2 / (M1 + M2) ** 2 * E0) < 1e-4
near, _ = trajectory(start=6.0)
start_shift = (near[1] - near[0]) - r_traj
assert abs(start_shift) < 1e-5

# a practically immovable target must obey V = E0 instead
r_clamped = turning_point(E0)
heavy, _ = trajectory(target_mass=1e9)
assert abs(heavy[1] - heavy[0] - r_clamped) < 1e-6
assert r_clamped < r0

# convexity of G, by second differences, and the one-sided approach of Newton
grid = np.linspace(0.05, 30, 600)
log_phi = np.array([np.log(screening(g)[0]) for g in grid])
assert np.all(np.diff(log_phi, 2) > 0)
assert np.all(np.diff(log_phi - np.log(grid)) < 0)
iterates = np.array([row[0] for row in newton_rows])
assert np.all(np.diff(iterates) > -1e-12) and iterates[0] < x_root

# logarithmic sensitivity against roots found at shifted energies
slope = (np.log(turning_point(1.001 * E_c)) - np.log(turning_point(0.999 * E_c))) \
    / (np.log(1.001) - np.log(0.999))
assert abs(slope + 1 / s) < 1e-5

# choice of potential
r_moliere = turning_point(E_c, MOLIERE)
r_krc = turning_point(E_c, KRC)
r_stronger = turning_point(E_c / 1.1)

# surrounding solid
in_solid, _ = trajectory(solid=True)
solid_shift = in_solid[1] - in_solid[0] - r0

# thermal motion of the target along the line of impact
temperature = 300.0
u_thermal = np.sqrt(sc.k * temperature / sc.e / M2)
r_toward = turning_point(0.5 * mu * (speed + u_thermal) ** 2)
r_away = turning_point(0.5 * mu * (speed - u_thermal) ** 2)
warm, _ = trajectory(target_velocity=-u_thermal)
assert abs(warm[1] - warm[0] - r_toward) < 1e-7
thermal_shift = 0.5 * (r_away - r_toward)

# electronic loss: Lindhard-Scharff stopping, Oen-Robinson distribution
mass_ratio = sc.atomic_mass / sc.m_e
v_atomic = np.sqrt(2 * E0 / hartree / (M1 * mass_ratio))
stopping = 8 * np.pi * e2 * bohr * Z1 ** (7 / 6) * Z2 \
    / (Z1 ** (2 / 3) + Z2 ** (2 / 3)) ** 1.5 * v_atomic


def electronic_loss(distance):
    return 0.045 * stopping / (np.pi * a_firsov**2) * np.exp(-0.3 * distance / a_firsov)


# for straight paths the loss summed over impact parameters is the stopping
summed_loss = quad(lambda b: 2 * np.pi * b * electronic_loss(b), 0, 15)[0]
assert abs(summed_loss / stopping - 1) < 1e-6
loss = electronic_loss(r0)
electronic_shift = turning_point(E_c - 0.5 * loss) - r0

# reduced de Broglie wavelength of the relative motion far away
wavelength = bohr / np.sqrt(2 * mu * mass_ratio * E_c / hartree)
assert wavelength < 0.01 * r0
assert max(abs(solid_shift), thermal_shift, electronic_shift) < abs(r_moliere - r0)

print(f"Atomic numbers Ar, Cu: {Z1}, {Z2}")
print(f"Masses Ar, Cu: {M1}, {M2} u")
print(f"Laboratory energy E0: {E0:.1f} eV")
print(f"Coulomb constant e2: {e2:.5f} eV angstrom")
print(f"Bohr radius: {bohr:.6f} angstrom")
print("ZBL amplitudes c:", *ZBL[0])
print("ZBL decay constants b:", *ZBL[1])
print(f"Sum of ZBL amplitudes: {ZBL[0].sum():.5f}")
print(f"Z1^0.23, Z2^0.23: {Z1**0.23:.5f}, {Z2**0.23:.5f}")
print(f"ZBL screening length a: {a_zbl:.6f} angstrom")
print(f"Available energy E_c: {E_c:.4f} eV")
print(f"Centre-of-mass kinetic energy: {E0 - E_c:.4f} eV")
print(f"Reduced energy eps: {eps:.8f}")
print("Newton table: n, x, phi, G, |G'|")
for n, (xn, ph, g, st) in enumerate(newton_rows[:7]):
    print(f"  {n}  {xn:.8f}  {ph:.8f}  {g:.3e}  {st:.6f}")
print("Terms of phi at root:", *[f"{t:.4e}" for t in ZBL[0] * np.exp(-ZBL[1] * x_root)])
print(f"phi at root: {phi_root:.8f}; eps*x: {eps * x_root:.8f}")
print(f"Closest approach r0: {r0:.6f} angstrom = {r0 / 10:.5f} nm")
print(f"V(r0): {potential(r0)[0]:.4f} eV")
print(f"r0 from trajectory: {r_traj:.6f} angstrom")
print(f"Trajectory minus root: {r_traj - r0:.1e} angstrom")
print(f"Shift, start at 6 instead of 12 angstrom: {start_shift:.1e} angstrom")
print(f"Kinetic energy at closest approach (trajectory): {kinetic_apex:.4f} eV")
print(f"Final Cu recoil energy (trajectory): {recoil:.4f} eV")
print(f"Cu displacement at closest approach: {apex[1]:.4f} angstrom")
print(f"Clamped Cu, V = E0: {r_clamped:.5f} angstrom")
print(f"Unscreened Coulomb distance: {Z1 * Z2 * e2 / E_c:.3f} angstrom")
print(f"Local steepness s: {s:.5f}; d ln r0/d ln E0: {-1 / s:.5f}")
print(f"r0 with V raised by 10%: {r_stronger:.5f} angstrom")
print(f"Firsov screening length: {a_firsov:.6f} angstrom")
print("Moliere c; b:", *MOLIERE[0], ";", *MOLIERE[1])
print("Kr-C c; b:", *KRC[0], ";", *KRC[1])
print(f"r0 Moliere: {r_moliere:.4f} angstrom ({100 * (r_moliere / r0 - 1):+.2f} %)")
print(f"r0 Kr-C: {r_krc:.4f} angstrom ({100 * (r_krc / r0 - 1):+.2f} %)")
print(f"Rough Cu neighbour distance: {neighbour_distance} angstrom")
print(f"Rough Debye temperature: {debye_temperature:.0f} K")
print(f"Spring constant: {spring:.2f} eV/angstrom^2")
print(f"Shift from solid: {solid_shift:+.4f} angstrom ({100 * solid_shift / r0:+.2f} %)")
print(f"Target temperature: {temperature:.0f} K")
print(f"Thermal speed / Ar speed: {u_thermal / speed:.5f}")
print(f"Thermal shift: +/-{thermal_shift:.4f} angstrom ({100 * thermal_shift / r0:.2f} %)")
print(f"Ar speed: {v_atomic:.5f} atomic units")
print(f"Electronic stopping cross-section: {stopping:.2f} eV angstrom^2")
print(f"Electronic loss in whole collision: {loss:.2f} eV")
print(f"Electronic shift: {electronic_shift:+.4f} angstrom "
      f"({100 * electronic_shift / r0:+.2f} %)")
print(f"Reduced de Broglie wavelength: {wavelength:.2e} angstrom")
print("tests ok")
```

Running it gives:

```
Atomic numbers Ar, Cu: 18, 29
Masses Ar, Cu: 39.948, 63.546 u
Laboratory energy E0: 500.0 eV
Coulomb constant e2: 14.39965 eV angstrom
Bohr radius: 0.529177 angstrom
ZBL amplitudes c: 0.1818 0.5099 0.2802 0.02817
ZBL decay constants b: 3.2 0.9423 0.4029 0.2016
Sum of ZBL amplitudes: 1.00007
Z1^0.23, Z2^0.23: 1.94407, 2.16946
ZBL screening length a: 0.113901 angstrom
Available energy E_c: 307.0033 eV
Centre-of-mass kinetic energy: 192.9967 eV
Reduced energy eps: 0.00465207
Newton table: n, x, phi, G, |G'|
  0  1.00000000  0.41644066  4.494e+00  1.698943
  1  3.64542814  0.09444680  1.717e+00  0.742306
  2  5.95882624  0.03572965  2.538e-01  0.551020
  3  6.41941714  0.03002247  5.306e-03  0.528522
  4  6.42945643  0.02991036  2.288e-06  0.528066
  5  6.42946076  0.02991031  4.250e-13  0.528066
  6  6.42946076  0.02991031  2.220e-16  0.528066
Terms of phi at root: 2.1101e-10 1.1921e-03 2.1012e-02 7.7066e-03
phi at root: 0.02991031; eps*x: 0.02991031
Closest approach r0: 0.732319 angstrom = 0.07323 nm
V(r0): 307.0033 eV
r0 from trajectory: 0.732319 angstrom
Trajectory minus root: -8.1e-12 angstrom
Shift, start at 6 instead of 12 angstrom: -6.1e-07 angstrom
Kinetic energy at closest approach (trajectory): 192.9967 eV
Final Cu recoil energy (trajectory): 474.0050 eV
Cu displacement at closest approach: 0.1245 angstrom
Clamped Cu, V = E0: 0.63134 angstrom
Unscreened Coulomb distance: 24.484 angstrom
Local steepness s: 3.39518; d ln r0/d ln E0: -0.29454
r0 with V raised by 10%: 0.75304 angstrom
Firsov screening length: 0.103528 angstrom
Moliere c; b: 0.35 0.55 0.1 ; 0.3 1.2 6.0
Kr-C c; b: 0.190945 0.473674 0.335381 ; 0.278544 0.637174 1.919249
r0 Moliere: 0.8132 angstrom (+11.04 %)
r0 Kr-C: 0.7459 angstrom (+1.86 %)
Rough Cu neighbour distance: 2.6 angstrom
Rough Debye temperature: 340 K
Spring constant: 7.83 eV/angstrom^2
Shift from solid: +0.0021 angstrom (+0.29 %)
Target temperature: 300 K
Thermal speed / Ar speed: 0.00403
Thermal shift: +/-0.0017 angstrom (0.24 %)
Ar speed: 0.02246 atomic units
Electronic stopping cross-section: 55.21 eV angstrom^2
Electronic loss in whole collision: 8.84 eV
Electronic shift: +0.0031 angstrom (+0.43 %)
Reduced de Broglie wavelength: 5.27e-04 angstrom
tests ok
```
